# Centre voltage of a depleted square fin and a double-gate slab

## The problem

A long n-type silicon bar has a square cross-section of side $W$. Its donors are all ionised and have uniform density $N$; it holds no mobile charge. A gate surrounds it and keeps **all four sides** at one potential. A slab of the same material, doping and width $W$ has gates on its two faces, both at one potential, and is very large in the other directions.

In each body the centre lies above the surface by some voltage. What is the ratio of the square's voltage to the slab's? Evaluate both for $W=10$ nm and $N=10^{19}\ \mathrm{cm^{-3}}$.

Put the origin at the centre, with $|x|,|y|\le W/2$. Let $u$ be the potential measured from the gated surface, $q>0$ the elementary charge and $\varepsilon$ the permittivity of silicon. The charge density is $+qN$, so Poisson's equation reads

$$u_{xx}+u_{yy}=-K,\qquad K=\frac{qN}{\varepsilon},$$

where subscripts denote derivatives. Nothing varies along the bar. For a p-type body the charge, and hence $u$, changes sign; the ratio does not.

## A tempting solution

In the slab $u$ depends on $x$ alone, so $u_{xx}=-K$. By symmetry $u_x=0$ at $x=0$, which gives $u_x=-Kx$. A second integration, with $u=0$ at $x=\pm W/2$, gives

$$u=\frac K2\left(\frac{W^2}{4}-x^2\right),\qquad V_{\rm slab}=\frac{KW^2}{8}.$$

In the square, $x$ and $y$ are equivalent. The two curvatures must therefore be equal, and since they add up to $-K$, each is $-K/2$. Integrating along the line $y=0$ as before, with $K/2$ in place of $K$, gives

$$V_{\rm square}=\frac{KW^2}{16},\qquad \frac{V_{\rm square}}{V_{\rm slab}}=\frac12 .$$

## Where it fails

The function that has both curvatures equal to $-K/2$ everywhere is

$$u_{\rm wrong}=\frac{KW^2}{16}-\frac K4\,(x^2+y^2).$$

It satisfies Poisson's equation, and it vanishes at the middle of each side. At a corner, however, $x^2+y^2=W^2/2$ and $u_{\rm wrong}=-KW^2/16$. The sides are not at one potential: this is the solution for a round wire of diameter $W$.

The faulty step is the appeal to symmetry. Exchanging $x$ and $y$ maps the point $(a,b)$ to $(b,a)$, so symmetry says that $u_{xx}(a,b)=u_{yy}(b,a)$. The two curvatures agree at the *same* point if $a=b$ or, because $u$ is also even in each coordinate, if $a=-b$. Symmetry thus makes them equal on the diagonals, whereas the integration ran along $y=0$, which meets the diagonals at the centre alone.

At the other end of that line the curvatures differ completely. The side $x=W/2$ has constant potential, so $u_{yy}=0$ there, and Poisson's equation leaves $u_{xx}=-K$, the full slab value.

This already bounds the answer. The difference $D=u_{yy}-u_{xx}$ satisfies Laplace's equation, because $\nabla^2u$ is constant. Consider the triangle between the two diagonals and the side $x=W/2$. On the diagonals $D=0$; on the side $D=K$. A bounded solution of Laplace's equation lies between its extreme boundary values, and the jumps of $D$ at the two corners do not alter this. Hence $0<D<K$ inside the triangle. Combining $D$ with $u_{xx}+u_{yy}=-K$ gives

$$-u_{xx}=\frac{K+D}{2},\qquad \frac K2<-u_{xx}<K .$$

Let $s(x)=-u_{xx}(x,0)/K$, the part of the field's divergence $K$ that is carried by the $x$-derivative. Since $u_x=0$ at the centre, $-u_x(x,0)=K\int_0^x s(x')\,dx'$. Integrating once more and exchanging the order of integration,

$$V_{\rm square}=K\int_0^{W/2}\!dx\int_0^x s(x')\,dx'=K\int_0^{W/2}\left(\frac W2-x'\right)s(x')\,dx'.$$

The weight $W/2-x'$ has integral $W^2/8$. Dividing by $V_{\rm slab}$ therefore gives

$$R\equiv\frac{V_{\rm square}}{V_{\rm slab}}=\frac{8}{W^2}\int_0^{W/2}\left(\frac W2-x\right)s(x)\,dx .$$

The ratio is a weighted mean of $s$, so $\tfrac12<R<1$. The tempting answer replaces $s$ by its value at the centre. The weight is greatest there, which suggests that $R$ is nearer to $\tfrac12$ than to 1, but the value needs the full solution.

## The right solution

**Remove the charge.** Write

$$u=p(x)-h(x,y),\qquad p(x)=\frac K2\left(\frac{W^2}{4}-x^2\right).$$

Since $p''=-K$, the slab parabola carries all the charge and $h$ obeys Laplace's equation. The condition $u=0$ on the sides becomes $h=0$ at $x=\pm W/2$ and $h=p(x)$ at $y=\pm W/2$.

**Expand the boundary value.** Let $k=n\pi/W$. The functions $\cos kx$ with $n$ odd vanish at $x=\pm W/2$. If $p$ is continued antisymmetrically about $x=W/2$, it becomes a continuous function of period $2W$ with a continuous slope, and its Fourier series, which converges to it, contains these cosines alone:

$$p(x)=\sum_{n\ \rm odd}a_n\cos kx .$$

Two different odd cosines are orthogonal over the width, because their product is half the sum of cosines with $n\pm m$ even, each of which integrates to zero. The integral of $\cos^2kx$ is $W/2$. Hence

$$a_n=\frac2W\int_{-W/2}^{W/2}p\cos kx\,dx .$$

Integrate by parts. The boundary term vanishes because $p=0$ at the ends, and $p'=-Kx$:

$$\int p\cos kx\,dx=-\frac1k\int p'\sin kx\,dx=\frac Kk\int x\sin kx\,dx .$$

Integrate by parts again. The boundary term $-x\cos kx/k$ vanishes because $\cos(n\pi/2)=0$ for odd $n$:

$$\frac Kk\int x\sin kx\,dx=\frac{K}{k^2}\int\cos kx\,dx=\frac{2K\sigma_n}{k^3},\qquad \sigma_n=\sin\frac{n\pi}2=(-1)^{(n-1)/2}.$$

Multiplying by $2/W$ and inserting $k=n\pi/W$,

$$a_n=\frac{4K\sigma_n}{Wk^3}=\frac{4KW^2}{\pi^3}\,\frac{\sigma_n}{n^3}.$$

**Continue it inward.** The product $\cos kx\cosh ky$ obeys Laplace's equation, since its two second derivatives are $-k^2$ and $+k^2$ times itself. It is even in $y$, as $h$ must be. Scaling each term to one at $y=\pm W/2$ gives

$$h=\sum_{n\ \rm odd}a_n\cos kx\,\frac{\cosh ky}{\cosh(n\pi/2)} .$$

The last factor does not exceed one and $a_n$ falls as $1/n^3$, so the series converges uniformly up to the sides and takes the required values there. No other solution exists: the difference of two solutions would obey Laplace's equation and vanish on the whole boundary, hence vanish inside.

**Evaluate at the centre.** At $x=y=0$,

$$V_{\rm square}=\frac{KW^2}{8}-\frac{4KW^2}{\pi^3}\sum_{n\ \rm odd}\frac{\sigma_n}{n^3\cosh(n\pi/2)} .$$

Division by $V_{\rm slab}=KW^2/8$ turns the prefactor into $32/\pi^3$:

$$\boxed{R=1-\frac{32}{\pi^3}\left[\frac1{\cosh(\pi/2)}-\frac1{27\cosh(3\pi/2)}+\cdots\right]}$$

With $32/\pi^3=1.0320$ and $\cosh(\pi/2)=2.5092$, the first term gives $R\approx1-0.4113=0.5887$. The terms alternate in sign and shrink, so this is a lower bound; two terms give the upper bound $0.58938$. The full sum is $R=0.58937$, or about 0.59.

A finite-volume solution of Poisson's equation, made without the series on grids of 0.1 and 0.05 nm and extrapolated to zero spacing, gives the ratio 0.589371, the same as the series to six digits.

## The voltages and fields

For relative permittivity 11.7, $K=0.01547\ \mathrm{V/nm^2}$, so

$$V_{\rm slab}=\frac{0.01547\times10^2}{8}\ \mathrm V=0.193\ \mathrm V,\qquad V_{\rm square}=0.5894\times0.1933\ \mathrm V=0.114\ \mathrm V .$$

The tempting answer would have been 0.097 V.

These voltages matter in a junctionless transistor, which is switched off by depleting a doped channel. The centre is the last place to empty. To bring it below the potential of neutral silicon, the gate must push the surface lower still by the centre-to-surface voltage. At fixed doping and fixed voltage, the square may be wider than the slab by $1/\sqrt R=1.30$, that is 13.0 nm instead of 10 nm, because the voltage grows as $W^2$. At fixed width and voltage it may instead be doped $1/R=1.70$ times more heavily. Both factors hold for equipotential silicon sides. With the 1 nm oxide treated below and a fixed centre-to-gate voltage they become about 1.46 (14.6 nm) and 1.81.

The field at the side follows from $-u_x=Kx+h_x$ at $x=W/2$. Each term of $h_x$ carries $-a_nk\sin(n\pi/2)=-a_nk\sigma_n=-4KW/(\pi^2n^2)$, so the outward field is

$$E(y)=KW\left[\frac12-\frac4{\pi^2}\sum_{n\ \rm odd}\frac{\cosh(n\pi y/W)}{n^2\cosh(n\pi/2)}\right].$$

Every $\cosh$ in the numerator is smallest at $y=0$, so the field peaks at mid-side, at 0.522 MV/cm. At a corner the sum becomes $\sum1/n^2=\pi^2/8$ and the field vanishes. The mean follows from Gauss's law: the charge $qNW^2$ per unit length leaves through a perimeter $4W$, which gives $KW/4=0.387$ MV/cm. That is half the slab's surface field, $KW/2=0.773$ MV/cm.

## When the bottom is not gated

Some fins have gates on the top and two sides only. Suppose that the fin is $W$ high and that no field passes through its bottom. Reflecting it in the bottom plane then gives a bar of width $W$ and height $2W$ with all sides gated, and the bottom's midpoint becomes the centre of that bar.

The derivation is unchanged except that $h=p$ now holds at $y=\pm W$, so $\cosh(n\pi/2)$ becomes $\cosh(n\pi)$:

$$R_{\rm three}=1-\frac{32}{\pi^3}\sum_{n\ \rm odd}\frac{\sigma_n}{n^3\cosh(n\pi)}=0.911 .$$

The bottom's midpoint lies 0.176 V above the gated sides. Most of the advantage over the slab is gone, so the value 0.59 belongs to the bar gated on four sides. A bottom without field is the limiting case. On a thick buried SiO₂ layer, with the gate resting on it beside the fin, field fringes through the oxide to the gate. The highest point then lies about 2.7 nm above the bottom, at about 0.80 of the slab's voltage. For a bar of height $H$ gated on all four sides the argument is $n\pi H/(2W)$, and for a fin of height $H$ with a field-free bottom it is $n\pi H/W$; the sum dies away as $H$ grows and the slab's value returns.

## The real device

The chosen width, doping and 1 nm of SiO₂ are rough typical values for a silicon junctionless nanowire transistor. In such a device the silicon sides are not equipotentials, because the gate acts through the oxide. The normal displacement is continuous, so the oxide field is $11.7/3.9=3$ times the silicon field. In the slab the oxide drop is $3\times0.0773\ \mathrm{V/nm}\times1\ \mathrm{nm}=0.232$ V, and the centre lies 0.425 V above the gate. In the square the field varies along the side, and so does the drop. A numerical solution with the oxide included puts the silicon surface 0.132 V above the gate at mid-side but about 0.06 V at a corner. The centre is then 0.104 V above mid-side, instead of 0.114 V, and 0.235 V above the gate. The centre-to-gate ratio is 0.554. The equipotential model requires the oxide drop at mid-side to be small compared with $V_{\rm square}$, which is not so here.

**Individual donors.** A 20 nm gate covers only 20 donors on average. Let them be placed independently at random in a long bar with equipotential sides. One donor raises the centre by $(q/\varepsilon)G$, where $-\nabla^2G=\delta$ and $G=0$ on the sides, and for independent donors the variance is $N(q/\varepsilon)^2\int G^2\,d^3r$. Expand $G$ in the normalised functions $(2/W)\cos(m\pi x/W)\cos(n\pi y/W)$ with $m,n$ odd; the others vanish at the centre. Each has amplitude $(2/W)\,e^{-\kappa|z|}/(2\kappa)$ along the bar, with $\kappa=(\pi/W)\sqrt{m^2+n^2}$. Squaring, and using $\int e^{-2\kappa|z|}dz=1/\kappa$,

$$\int G^2\,d^3r=\sum_{m,n\ \rm odd}\frac{4}{W^2}\,\frac1{4\kappa^3}=\frac{W}{\pi^3}\sum_{m,n\ \rm odd}\frac1{(m^2+n^2)^{3/2}} .$$

The standard deviation of the centre potential is 0.063 V, which is 55% of $V_{\rm square}$. This is the potential at one point, and about 40% of its variance comes from the rare donors within 1 nm of that point. An electron samples a wider region: averaged across the section over the lowest electron state, the spread is about 0.043 V on a mean of 0.097 V. The uniform-charge result is thus the average over many such bars, and a single one may lie far from it.

**Mobile electrons.** Full depletion holds well below threshold, but not without limit. If holes reach equilibrium, they gather at the sides once the centre lies more than about 0.8 V below the neutral potential, and the voltage then rises. Let the sides be held so low that the depleted model puts the centre 0.10 V below the neutral potential. With classical (Boltzmann) electrons included, the centre-to-side voltage is 0.113 V at 300 K and 0.111 V at 400 K. If the model puts the centre just at the neutral potential, the voltage at 300 K falls to 0.089 V, 22% below the depleted value, because electrons neutralise part of the donors' charge.

**Confinement.** In the depleted well with hard walls, the lowest electron level lies 44 meV above the well bottom when the masses across the section are 0.19 and 0.916 of the free mass, and 62 meV when both are 0.19. These are the four and the two valleys of a bar along ⟨100⟩ with {100} sides; other directions give other masses and levels. A finite SiO₂ barrier (3.1 eV, oxide mass 0.5) lowers the two levels by about 1.5 and 3 meV, and non-parabolicity of the band by up to another 1 meV. Both exceed the thermal energy of 26 meV. This does not change $u$ while the bar is empty, but it makes the electrons harder to bring in, which the classical estimates above leave out. Summed over all levels at 300 K, the electron density per unit length is about 0.58 of the classical value, equivalent to a shift of 14 mV.

**Source and drain.** A disturbance from the ends obeys Laplace's equation in the bar. Its slowest part varies as $\cos(\pi x/W)\cos(\pi y/W)\,e^{-z/\lambda}$, which requires $1/\lambda^2=2\pi^2/W^2$, so $\lambda=W/(\pi\sqrt2)=2.25$ nm. Over half the gate, 10 nm, it falls to 1.2% of its value at the end. A disturbance that is uniform over the end face feeds this part with amplitude $(4/\pi)^2=1.62$, so 1.9% of it reaches the centre at mid-gate from each end, and the two ends add. With equipotential sides, the two-dimensional treatment is therefore sound at mid-gate if about 2% of the summed disturbances at the two ends is small compared with $V_{\rm square}$; near the ends it fails. An oxide lengthens $\lambda$ in two ways. The disturbance vanishes only at the gate, farther out, which for 1 nm alone would give 2.70 nm; and the oxide's lower permittivity weakens the gate's hold on the silicon further. With 1 nm of SiO₂, $\lambda$ is 3.46 nm and the factor over 10 nm rises from 1.2% to 5.6%. As an estimate, let the depleted centre lie 0.10 V below the neutral potential, and hold one end face at the neutral potential and the other a drain voltage $V_D$ above it. With equipotential sides the centre at mid-gate rises by 6 mV at $V_D=0.05$ V and by 18 mV at 0.7 V, which is 5% and 16% of $V_{\rm square}$. With the oxide it rises by roughly 0.03 and 0.08 V, comparable with the 0.10 V margin, so a 20 nm gate is then too short for the two-dimensional treatment under drain bias.

**Breakdown and tunnelling.** The bands bend by 0.114 eV between centre and side, far less than the gap of about 1.1 eV. This bending alone can therefore neither drive band-to-band tunnelling across the section nor give a carrier the energy to create an electron–hole pair. The drain end, where the applied voltage adds to the bending, is outside this model.

The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
width W                                  10.0 nm
donor density N                          1.0e+19 cm^-3
relative permittivity Si, SiO2           11.7, 3.9
K = qN/eps                               0.01547 V/nm^2
ratio R, series                          0.589371
ratio, finite-volume solution            0.589371
ratio, one term / two terms              0.588690 / 0.589377
slab centre-to-surface voltage           0.1933 V
square centre-to-surface voltage         0.1139 V
R as weighted mean of curvature share    0.589371
curvature share at centre, at face       0.5000, 1.0000
square: largest side field (mid-side)    0.522 MV/cm
square: mean side field                  0.387 MV/cm
slab: surface field                      0.773 MV/cm
square width for the slab's voltage      13.03 nm
width factor 1/sqrt(R), doping factor 1/R 1.3026, 1.6967
oxide thickness                          1.0 nm
with oxide: square centre-to-gate        0.235 V
with oxide: slab centre-to-gate          0.425 V
with oxide: ratio of centre-to-gate      0.554
with oxide: mid-side surface above gate  0.132 V
with oxide: corner surface above gate    0.06 V
with oxide: centre above mid-side        0.104 V
with oxide: mean mid-side oxide field    1.32 MV/cm
bottom ungated: largest voltage / slab   0.9110
bottom ungated: largest voltage          0.1761 V
margin of depleted centre below neutral  0.10 V
with electrons, margin kept, 300 K       0.1129 V
with electrons, margin kept, 400 K       0.1108 V
with electrons, zero margin, 300 K       0.0893 V
mean number of donors under the gate     20.0
random donors: st. dev. of centre        0.0631 V
random donors: st. dev. / V_square       0.55
gate length                              20 nm
source/drain decay length                2.25 nm
decay factor over half the gate          0.0118
electron masses, transverse, longitudinal 0.19, 0.916 m_e
lowest level, masses (t,l)               43.9 meV
lowest level, masses (t,t)               62.2 meV
thermal energy at 300 K                  25.85 meV
degeneracy shift of neutral reference    3.32 mV
silicon gap (rough input)                1.12 eV
```
